**Even frequency moments of a phonon spectrum from traces of the dynamical matrix**

**Conventions.** A harmonic crystal has N cells with r atoms each and cyclic boundary conditions. Atom k has mass M_k, and R labels the cells. Φ_ab(0k,Rk′) is the second derivative of the potential energy with respect to displacement a of atom k in cell 0 and displacement b of atom k′ in cell R, taken at equilibrium. The indexes a and b run over x, y, z. The dynamical matrix is

D_ka,k′b(q) = (M_k M_k′)^(−1/2) Σ_R Φ_ab(0k,Rk′) exp(iq·R).

Its 3r eigenvalues are the squared angular frequencies ω². The density of states g(ω) is normalised to one, and μ_m = ∫ ω^m g(ω) dω. Angle brackets ⟨…⟩ denote the mean over the N allowed wavevectors q.

**Results.**

(A) μ_2n = (1/(3rN)) Σ_q Tr D(q)^n. This is a sum over closed walks of n steps, in which a step may also stay on its atom.

(B) μ_2 = (1/(3r)) Σ_k Σ_a Φ_aa(0k,0k)/M_k.

(C) For an fcc crystal with one atom of mass M per cell and unstretched central springs κ between nearest neighbours, μ_2 = 4κ/M = ω_L²/2 and μ_4 = 20(κ/M)² = 5ω_L⁴/16. Here ω_L is the highest frequency, with ω_L² = 8κ/M.

(D) For an fcc crystal with general nearest-neighbour Born–von Karman constants fitted to the elastic constants, μ_2 = a(C11 + 2C44)/M, where a is the cubic lattice parameter.

The problems prove these statements in order and then apply (D) to nickel.

**Problem 1. Traces and closed walks**

Prove (A) and (B), and write μ_4 as a sum of squares of force constants.

**Solution.** D(q) is Hermitian, so the trace of its nth power is the sum of the nth powers of its eigenvalues:

Tr D(q)^n = Σ_j ω_j(q)^(2n).

Summing over q covers all 3rN modes. Division by 3rN gives the mean of ω^(2n), which is μ_2n.

Now write out the matrix product. Each factor D contributes one force constant, one lattice vector R_i and one phase exp(iq·R_i). A term with n factors therefore carries the phase exp[iq·(R_1 + … + R_n)]. Its mean over the allowed q is 1 if R_1 + … + R_n is a translation of the cyclic region, and 0 otherwise. Let the forces have finite range, and let the region be so wide that n steps cannot wind around it. Then the surviving terms have R_1 + … + R_n = 0. The trace also makes the last atom and direction equal to the first. The surviving terms are thus closed walks, each weighted by its product of mass-reduced force constants.

For n = 1 the single step must stay on its atom, so R = 0 and k′ = k. This is (B).

For n = 2 the walk goes from atom k to atom k′ and returns. The symmetry of second derivatives makes the two force constants equal, so

μ_4 = (1/(3r)) Σ_k,k′ Σ_R Σ_a,b Φ_ab(0k,Rk′)²/(M_k M_k′).

The term with R = 0 and k′ = k belongs to the sum.

The self-term follows from the other force constants. A rigid translation of the crystal produces no force, so Φ_ab(0k,0k) is minus the sum of Φ_ab(0k,Rk′) over all other atoms.

**Problem 2. Two masses in a cell**

A chain has alternating masses m₁ and m₂, joined by equal springs κ, and moves along its own axis. Show that

μ_2 = κ(1/m₁ + 1/m₂),

μ_4 = 2κ²[1/m₁² + 1/m₂² + 1/(m₁m₂)].

**Solution.** Each atom has one direction of motion, so the factor 3r in (A) becomes r = 2. Two springs act on each atom, and its self-term is 2κ. The one-step walks give

μ_2 = ½(2κ/m₁ + 2κ/m₂),

which is the first result.

For two steps starting on m₁, staying twice gives 4κ²/m₁². Going to either of the two neighbours and returning gives 2κ²/(m₁m₂) in total. The walks starting on m₂ follow by exchange of the masses. Hence

μ_4 = ½[4κ²/m₁² + 4κ²/m₂² + 4κ²/(m₁m₂)],

which is the second result.

The matrix itself leads to the same sums. With θ the phase of q across one cell, its diagonal elements are 2κ/m₁ and 2κ/m₂, and its off-diagonal element is −κ(1 + exp(−iθ))/√(m₁m₂). The squared modulus of the latter is 2κ²(1 + cos θ)/(m₁m₂), whose mean over θ is 2κ²/(m₁m₂).

**Problem 3. Central springs on the fcc lattice**

Prove (C).

**Solution.** The 12 neighbours lie along unit vectors n of the type (±1,±1,0)/√2, with all permutations of the components. An unstretched spring has energy ½κ[n·(u_R − u_0)]². With nnᵀ the matrix of elements n_a n_b,

Φ(0,R) = −κ nnᵀ, Φ(0,0) = κ Σ_n nnᵀ.

Eight of the neighbours have n_x² = ½ and the other four have n_x = 0, so the xx element of Σ nnᵀ is 4. The off-diagonal elements cancel in pairs of opposite sign. Cubic symmetry then gives Σ nnᵀ = 4·1, where 1 is the unit matrix, and Φ(0,0) = 4κ·1. From (B), μ_2 = 4κ/M.

In μ_4 the walk that stays twice contributes Tr (4κ·1)² = 3·(4κ)². Each of the 12 walks out and back contributes κ² Tr(nnᵀnnᵀ) = κ². Therefore

μ_4 = (1/3)(3·16 + 12)(κ/M)² = 20(κ/M)².

For the highest frequency, combine the terms for R and −R:

D(q) = (κ/M) Σ_n nnᵀ(1 − cos q·R).

Because Σ nnᵀ = 4·1,

(8κ/M)·1 − D(q) = (κ/M) Σ_n nnᵀ(1 + cos q·R).

The right side is a sum of positive semidefinite matrices with non-negative weights. No eigenvalue of D can therefore exceed 8κ/M.

The bound is reached at the zone-boundary point X, q = (2π/a)(1,0,0). There the eight neighbours with n_x ≠ 0 have cos q·R = −1, and the longitudinal eigenvalue is (κ/M)·8·½·2 = 8κ/M. So ω_L² = 8κ/M. Division gives μ_2/ω_L² = 1/2 and μ_4/ω_L⁴ = 20/8² = 5/16.

**Problem 4. Triangular walks and the sixth moment**

For the same crystal, show that μ_6 = (4³ + 4·12 + 2)(κ/M)³ = 114(κ/M)³, and find the third central moment of ω².

**Solution.** Separate the self-term from the hops:

D = (κ/M)(4·1 − A), A(q) = Σ_n nnᵀ exp(iq·R).

A single hop cannot close, so ⟨Tr A⟩ = 0. Two hops close by return, so ⟨Tr A²⟩ = 12.

Three hops close around a triangle with n₁ + n₂ + n₃ = 0. Since −n₃ = n₁ + n₂ has unit length, n₁·n₂ = −½, and the same holds for the other two pairs. For n₁ = (1,1,0)/√2 the possible n₂ are (−1,0,±1)/√2 and (0,−1,±1)/√2. Each of the 12 first steps thus allows 4 second steps, and the third is then fixed. This makes 48 ordered triangles. Each contributes

(n₁·n₂)(n₂·n₃)(n₃·n₁) = −1/8,

so ⟨Tr A³⟩ = −6.

Expansion of the cube gives

⟨Tr(4·1 − A)³⟩ = 3·4³ − 3·4²·0 + 3·4·12 + 6.

One third of this is the stated coefficient. In units of the highest frequency, μ_6/ω_L⁶ = 0.223.

Since μ_2 = 4κ/M, the deviation of D from μ_2·1 is −(κ/M)A. The third central moment of ω² is therefore −(1/3)⟨Tr A³⟩(κ/M)³ = +2(κ/M)³. It is positive, and it comes entirely from the triangles of the lattice.

**Problem 5. Born–von Karman constants from elastic constants**

Replace the central spring by a general nearest-neighbour tensor F = −Φ. For the neighbour at (a/2)(1,1,0) let

F_xx = F_yy = α, F_zz = β, F_xy = F_yx = γ,

with the other elements zero. Cubic symmetry fixes the tensors of the other neighbours. Show that

α = aC11/4, β = a(2C44 − C11)/4, γ = a(C12 + C44)/4,

and that no eigenvalue ω² is negative if α > 0, β ≥ 0 and α/2 ≤ γ ≤ 3α/2.

**Solution.** Put c_i = cos(q_i a/2) and s_i = sin(q_i a/2). The sum of F(1 − cos q·R) over the 12 neighbours gives

M D_xx = 8α + 4β − 4α c_x(c_y + c_z) − 4β c_y c_z,

M D_xy = 4γ s_x s_y,

and the other elements follow by permutation. To second order in q,

M D_xx = a²[α q_x² + ½(α + β)(q_y² + q_z²)],

M D_xy = γ a² q_x q_y.

A plane wave with displacement u in an unstressed cubic elastic medium of density ρ obeys

ρω²u_x = [C11 q_x² + C44(q_y² + q_z²)]u_x + (C12 + C44)q_x(q_y u_y + q_z u_z).

The fcc cube holds four atoms, so ρ = 4M/a³. Comparison of coefficients yields

C11 = 4α/a, C44 = 2(α + β)/a, C12 + C44 = 4γ/a.

Solving these for α, β and γ gives the stated constants.

For the stability condition take a real vector u and set G = γ/α. The β terms in u·Du have the form 4β(1 − c_j c_k)u_i² and are non-negative. Divide the remainder of M u·Du by 4α. It is then a sum over the three pairs of axes i,j of

(1 − c_i c_j)(u_i² + u_j²) + 2G s_i s_j u_i u_j.

The identity 2(1 − c_i c_j) = s_i² + s_j² + (c_i − c_j)² shows that the first factor is at least ½(s_i² + s_j²). With this lower bound inserted, the sum over pairs can be rearranged as

(s_x u_x + s_y u_y + s_z u_z)² + Σ_pairs [½v² + ½w² + (2G − 2)vw],

where v = s_i u_j and w = s_j u_i. Each bracket is non-negative if |2G − 2| ≤ 1, which is the condition ½ ≤ G ≤ 3/2. Since D is real and symmetric, all its eigenvalues are then non-negative.

**Problem 6. Moments of the tensor model**

Prove (D), and show that

μ_4 = μ_2² + (4/M²)(2α² + β² + 2γ²).

**Solution.** The self-term is the sum of the 12 tensors F. Its xx element receives α from eight neighbours and β from four, and its off-diagonal elements cancel. So Φ(0,0) = (8α + 4β)·1 and μ_2 = (8α + 4β)/M. With the constants of Problem 5, 8α = 2aC11 and 4β = a(2C44 − C11). Their sum is a(C11 + 2C44), which proves (D). The constant C12 enters through γ alone, and γ drops out of the one-step walks.

For two steps, staying twice gives μ_2². The 12 walks out and back each give Tr F² = 2α² + β² + 2γ², and the factor 1/3 turns 12 into 4. This is the stated μ_4. In terms of elastic constants,

μ_4 = (a²/M²){(C11 + 2C44)² + ¼[2C11² + (2C44 − C11)² + 2(C12 + C44)²]}.

The central spring is the case α = γ = κ/2, β = 0. It returns μ_2 = 4κ/M and μ_4 = (16 + 4)(κ/M)², in agreement with (C).

At X the longitudinal eigenvalue is ω_X² = 16α/M = 4aC11/M. Hence

μ_2/ω_X² = (C11 + 2C44)/(4C11),

a ratio free of a and M. It equals 1/2 when C11 = 2C44.

**Problem 7. Nickel**

Build the nearest-neighbour tensor model of fcc nickel from its elastic constants. Find its force constants, its second and fourth moments, and its harmonic lattice heat capacity at 600 K through fourth order in ħ/(k_B T).

**Data.** The room-temperature constants listed by Blaschke are C11 = 248.1 GPa, C12 = 154.9 GPa and C44 = 124.2 GPa. The atomic mass is M = 58.69 amu. The lattice parameter is an assumed model value, a = 3.5 Å. The force constants are held fixed as the temperature changes.

**Solution.** Problem 5 gives

α = 21.7 N/m, β = 0.026 N/m, γ = 24.4 N/m.

Here β is positive and γ/α = 1.12 lies between 1/2 and 3/2, so the model has no negative ω².

Problem 6 then gives the moments:

- μ_2 = 1.78 × 10²⁷ s⁻², so the root-mean-square angular frequency is √μ_2 = 4.22 × 10¹³ rad/s, or ħ√μ_2 = 27.8 meV.
- μ_4 = 4.08 × 10⁵⁴ s⁻⁴, so ħμ_4^(1/4) = 29.6 meV.
- μ_2/ω_X² = 0.5003, compared with 1/2 for central springs.
- μ_4/μ_2² = 1.28, compared with 5/4 for central springs.

The last ratio means that the standard deviation of ω² is 0.532 of its mean. For central springs this fraction is 1/2, so the fitted tensor model has the relatively broader distribution of ω².

For the heat capacity, a harmonic mode with x = ħω/(k_B T) contributes k_B[(x/2)/sinh(x/2)]². Its expansion is

k_B(1 − x²/12 + x⁴/240 − …), for x < 2π.

Averaging over the modes replaces the powers of ω by the moments. Per atom, through fourth order,

C_V/(3k_B) = 1 − (ħ/k_B T)² μ_2/12 + (ħ/k_B T)⁴ μ_4/240.

The condition on x holds for every mode. Since the eigenvalues of D are non-negative, each is at most Tr D. As 1 − cos q·R ≤ 2 and Tr F = 2α + β > 0, Tr D is at most 24(2α + β)/M = 6μ_2. At 600 K this gives x ≤ 1.32, which is below 2π.

The second-order term lowers C_V/(3k_B) by 0.0241, and the fourth-order term raises it by 4.46 × 10⁻⁴. The result is C_V = 0.9764 · 3k_B per atom for the model. Two moments, obtained from walks of one and two steps, fix this value without a diagonalisation of D(q).